# Proton hopping in a strong field compared with linear mobility

**Question**

I am stuck on an exercise about protons in a gate oxide. A proton hops between sites 0.5 nm apart, along a local field of 5 MV/cm, at 300 K. I have to show that symmetric barrier lowering gives 13 times the drift velocity predicted by linear mobility.

The field does work $qFa=0.25$ eV over one hop, so I lower the barrier by half of that, 0.125 eV. With $kT=0.02585$ eV the forward rate then grows by $e^{0.125/0.02585}\approx126$. That is nowhere near 13. What am I comparing wrongly? And does the answer depend on the barrier height, or on whether the particle is a proton or a deuteron?

**Answer**

Your factor of 126 is right, but it compares the forward rate with its value at zero field. The exercise compares two drift velocities at the same field, and the linear prediction also grows with field. To find its size, both velocities have to come from the same hopping process.

**Rates in the field**

Take equivalent sites at positions $na$ on a line, with the field along $+z$. Let $F$ be the macroscopic field at the proton's place in the oxide (the microscopic field averaged over the atoms), $q$ the positive elementary charge, $E$ the zero-field barrier and $\Gamma_0$ the zero-field hopping rate in one direction. The field adds the potential energy $-qFz$.

"Symmetric" means that the barrier top stays midway between the sites. Going forward, the top is at $+a/2$ from the starting site and is lowered by $qFa/2$. Going backward, it is at $-a/2$ and is raised by the same amount:

$$E_\pm=E\mp\frac{qFa}{2}.$$

Assume that the proton thermalises between hops and that the prefactor of the rate does not depend on field. Then

$$\Gamma_\pm=\Gamma_0e^{\pm x},\qquad x=\frac{qFa}{2kT}.$$

The ratio $\Gamma_+/\Gamma_-=e^{2x}=e^{qFa/kT}$ is what detailed balance requires, since neighbouring sites differ in energy by $qFa$.

**The drift velocity**

Let $P_n$ be the probability of finding the proton on site $n$. If nearly all sites are empty, no hop is blocked, and

$$\frac{dP_n}{dt}=\Gamma_+P_{n-1}+\Gamma_-P_{n+1}-(\Gamma_++\Gamma_-)P_n.$$

Multiply by $n$ and sum over all sites. Relabelling the sums gives $\sum nP_{n-1}=\langle n\rangle+1$ and $\sum nP_{n+1}=\langle n\rangle-1$. The terms in $\langle n\rangle$ cancel, leaving

$$\frac{d\langle n\rangle}{dt}=\Gamma_+-\Gamma_-.$$

Each step has length $a$, so

$$v=a(\Gamma_+-\Gamma_-)=a\Gamma_0(e^x-e^{-x})=2a\Gamma_0\sinh x.$$

**The linear prediction**

For $x\ll1$, $\sinh x\approx x$. Linear mobility extends this straight line to every field:

$$v_{\rm lin}=2a\Gamma_0x=\frac{qa^2\Gamma_0}{kT}F=\mu F.$$

The same $\mu$ follows from diffusion. Multiply the equation for $P_n$ by $n^2$ and set $F=0$. A hop to the right changes $n^2$ by $2n+1$, and a hop to the left by $-2n+1$. Hence

$$\frac{d\langle n^2\rangle}{dt}=\Gamma_0(2\langle n\rangle+1)+\Gamma_0(-2\langle n\rangle+1)=2\Gamma_0.$$

In one dimension the mean square displacement grows as $2Dt$, so $D=a^2\Gamma_0$ and $\mu=qD/kT$, the Einstein relation.

**The ratio**

Dividing the two velocities gives

$$R=\frac{v}{v_{\rm lin}}=\frac{\sinh x}{x}.$$

Since 5 MV/cm is 0.5 V/nm, $qFa=0.5\times0.5=0.25$ eV, and

$$x=\frac{0.25}{2\times0.02585}=4.835,\qquad R=\frac{62.93}{4.835}=13.0.$$

This also accounts for your 126. At this field the backward rate is negligible, so $v\approx a\Gamma_0e^x=126\,a\Gamma_0$. The linear velocity is $2x\,a\Gamma_0=9.67\,a\Gamma_0$, and $126/9.67\approx13$.

In this model $\Gamma_0$ cancels, and with it the barrier height and the mass. The ratio depends on $F$, $a$ and $T$ through $x$.

At low field, $\sinh x=x+x^3/6+\dots$ gives $R\approx1+x^2/6$. The true hopping velocity exceeds the linear one by 10% of the latter at $x=0.763$, or 0.79 MV/cm. At high field, $R\approx e^x/(2x)$. The sensitivity to field follows by differentiating $\ln R=\ln\sinh x-\ln x$:

$$\frac{d\ln R}{d\ln F}=x\coth x-1\approx3.8.$$

A 1% error in the local field therefore moves the factor 13 by about 4%.

**Actual speeds**

Absolute speeds need a barrier and an attempt frequency. Take $E=0.8$ eV and the smooth profile

$$V(z)=\frac E2\left(1-\cos\frac{2\pi z}{a}\right).$$

Its curvature at the minimum is $V''=(E/2)(2\pi/a)^2$. For mass $m$ the angular frequency is

$$\omega=\sqrt{\frac{V''}{m}}=\frac{2\pi}{a}\sqrt{\frac{E}{2m}},$$

so $\nu=\omega/2\pi=1.24\times10^{13}$ Hz for a proton.

In classical transition-state theory, the one-way thermal flux is $\sqrt{kT/2\pi m}\,e^{-E/kT}$ divided by the well integral $\int e^{-V/kT}dz$. For a harmonic well that integral is $\sqrt{2\pi kT/(m\omega^2)}$. The quotient is

$$\Gamma_0=\frac{\omega}{2\pi}e^{-E/kT}=\nu e^{-E/kT}=0.450\ {\rm s^{-1}}.$$

The full cosine well is slightly wider than its harmonic approximation, which would lower this rate by about 1%. With $a=0.5\times10^{-7}$ cm, $D=a^2\Gamma_0=1.13\times10^{-15}$ cm²/s. Dividing by $kT/q=0.02585$ V gives $\mu=4.35\times10^{-14}$ cm²/Vs. Then

- $v_{\rm lin}=\mu F=2.18$ nm/s, which takes 4.6 s to cross a 10 nm film;
- $v=0.5\,(56.65-0.004)=28.3$ nm/s, or $2.83\times10^{-6}$ cm/s, which takes 0.35 s.

The value of $v$ assumes that the barrier top stays midway. In the cosine profile itself the field also shifts the minimum and the top, which lowers $v$ to about 24 nm/s, as the next section explains. All these speeds depend exponentially on the assumed barrier. The ratio $\sinh x/x$ does not.

**When the barrier top is not fixed midway**

Suppose first that the top sits at a fixed fraction $\beta$ of the forward hop. If the field is uniform along the hop, the forward barrier falls by $\beta qFa$ and the backward one rises by $(1-\beta)qFa$. Since $qFa/kT=2x$,

$$R_\beta=\frac{e^{2\beta x}-e^{-2(1-\beta)x}}{2x}.$$

The denominator is unchanged, because the numerator tends to $2\beta x+2(1-\beta)x=2x$ at small field. For $\beta=0.4$ the ratio is 4.9 instead of 13. The word "symmetric" in the exercise carries much of the result.

A smooth barrier raises a subtler point: the field moves both the minimum and the top. With $\theta=2\pi z/a$, the tilted cosine is

$$V=\frac E2(1-\cos\theta)-\frac{qFa}{2\pi}\theta.$$

Setting $dV/d\theta=0$ gives $\sin\theta=f$, where $f=qFa/(\pi E)=0.0995$. The minimum is at $\arcsin f$ and the forward top at $\pi-\arcsin f$. Their cosines are $\pm\sqrt{1-f^2}$, so the forward barrier is

$$E\sqrt{1-f^2}-\frac{qFa}{2\pi}(\pi-2\arcsin f)
=E\left[\sqrt{1-f^2}+f\arcsin f\right]-\frac{qFa}{2},$$

where $qFa/\pi=fE$ was used. For small $f$ the bracket is $1-f^2/2+f^2=1+f^2/2$. The barrier is thus higher than the fixed-top value by about $Ef^2/2=0.004$ eV.

The backward barrier exceeds the forward one by $qFa$, so it has the same extra height. Curvature scales as $\sqrt{1-f^2}$, hence the well frequency as $(1-f^2)^{1/4}$. Both rates acquire the same factor, and

$$R_{\rm cos}=13.0\times e^{-0.00396/0.02585}\times(1-f^2)^{1/4}=11.1.$$

Integrating the classical flux over the tilted cosine numerically also gives 11.1. So does the stationary drift under strong friction. Both results need enough friction for the proton to settle after each hop. With damping rate $\gamma$, a proton moving at the barrier energy loses about $4E\gamma/\omega$ per period and gains $qFa=\pi fE$ from the field. For $\gamma$ near or below $\pi f\omega/4\approx0.08\,\omega$ it can cross several barriers in one run, and the single-hop result no longer applies. For this smooth profile, 13 is about 17% too high relative to 11.1. For high barriers the correction shrinks approximately as $1/E$ at fixed $qFa$.

**When hops are not all along the field**

Let hops of the same length point with equal likelihood in every direction, with direction cosine $c$ to the field. The barrier shift becomes $c\,qFa/2$, so the rate is proportional to $e^{cx}$ and the displacement along the field to $c$. Pairing $c$ with $-c$ turns $e^{cx}$ into $2\sinh(cx)$. The small-field version replaces $\sinh(cx)$ by $cx$. The common factor 2 cancels:

$$R_{\rm dir}=\frac{\int_0^1c\sinh(cx)\,dc}{\int_0^1c^2x\,dc}.$$

Integration by parts gives $\cosh x/x-\sinh x/x^2$ for the numerator, and the denominator is $x/3$. Thus

$$R_{\rm dir}=\frac{3(x\cosh x-\sinh x)}{x^3}=6.4.$$

Oblique hops gain less from the field, which halves the enhancement for this isotropic set. The amount depends on the directions available: on a simple cubic lattice of the same spacing, $R$ is 13 for a field along a cube edge but 2.9 along a body diagonal, where $x$ is replaced by $x/\sqrt3$.

**Proton or deuteron?**

In classical transition-state theory, $\nu\propto m^{-1/2}$, so the deuteron drifts at 0.71 times the proton speed. Strong friction, with the same drag force per unit velocity for both particles, would bring this factor close to 1. The ratio $R$ is the same for both.

Quantum motion changes the speeds further. Put $u=\hbar\omega/kT$, which is 1.98 for the proton and 1.40 for the deuteron. In the well, the classical partition function $1/u$ becomes

$$\sum_{n\ge0}e^{-u(n+1/2)}=\frac{1}{2\sinh(u/2)}.$$

The rate is inversely proportional to it, which gives a factor $2\sinh(u/2)/u$.

At the top, an inverted parabola with the same $\omega$ transmits a fraction $1/(1+e^{-2\pi\epsilon/u})$ at energy $\epsilon kT$ relative to the top. Its thermal average, with $t=e^{-2\pi\epsilon/u}$, is

$$\int_{-\infty}^{\infty}\frac{e^{-\epsilon}d\epsilon}{1+e^{-2\pi\epsilon/u}}
=\frac{u}{2\pi}\int_0^\infty\frac{t^{u/2\pi-1}}{1+t}dt=\frac{u/2}{\sin(u/2)}.$$

The last integral is $\pi/\sin(u/2)$ and requires $u<2\pi$, which for the proton means temperatures above about 95 K. The product of the two factors is $\sinh(u/2)/\sin(u/2)$: 1.39 for the proton and 1.18 for the deuteron. The deuteron-to-proton speed ratio falls from 0.71 to 0.60.

The field changes $\omega$ so little that $R$ for the proton moves by less than 0.2%. These are harmonic estimates for a particle moving alone in the cosine profile. Its frequency, about 410 cm⁻¹, is far below the O–H stretch of a proton bound to oxygen (roughly 3500 cm⁻¹), so the ratio 0.60 is not a prediction for a real oxide.

**How this compares with a real oxide**

The barrier of 0.8 eV is a rough typical value for protons in thermal SiO₂, but 0.5 nm is a long hop: neighbouring oxygen atoms are roughly 0.26 nm apart. Halving $a$ to 0.25 nm at the same local field halves $x$ to 2.42. Since $\cosh x=1+2\sinh^2(x/2)$ and $\cosh x\approx62.94$, $\sinh(x/2)=5.57$ and $R=5.57/2.42=2.3$. Oxides are also disordered, so neither one hop length nor one direction is realistic; the directional average above gives 6.4 for 0.5 nm hops. A wide spread of barriers can also undermine the use of a single mobility, an effect not estimated here. The factor 13 is a result for the stated hopping model, not a measured property of SiO₂.

Three further points matter as well:

- **Temperature.** At 125 °C, with $F$ and $a$ held fixed, $x=3.64$ and $R=5.2$.
- **Choice of field.** "Local" here means the macroscopic field at that place in the oxide. A hop between equivalent sites leaves the proton in equivalent surroundings, so the work over a full hop is $qa$ times this averaged field, and detailed balance then fixes $\Gamma_+/\Gamma_-=e^{2x}$. How this work divides between the two sides of the barrier depends on the microscopic field along the path; it divides equally when the surroundings are symmetric about the barrier top. The Lorentz field, larger by $(\varepsilon_r+2)/3=1.97$ for $\varepsilon_r=3.9$, estimates the field at a polarisable atom. Inserting it into $x$ would overstate the work per hop by nearly a factor of two. The field of 5 MV/cm is below a rough breakdown field of 10 MV/cm.
- **Proton charge.** By Gauss's law, a sheet of $N=10^{12}$ protons per cm² makes a field step $qN/(\varepsilon_0\varepsilon_r)=0.46$ MV/cm. In the extreme case at fixed gate voltage, where the whole step adds to the 5 MV/cm, the field becomes 5.46 MV/cm, $x$ becomes 5.28 and $R$ rises to about 19. The fixed-field calculation therefore needs a much smaller proton density.

The numerical output below lists most of the values used here. Its applied field of 2.5 MV/cm and its last ratio, 27, include the Lorentz factor, which does not belong in the work per hop.

## Computed results

```
hop length: 0.50 nm
local field: 5.00 MV/cm
temperature: 300 K
thermal energy kT: 0.02585 eV
field work per hop: 0.2500 eV
barrier shift: 0.1250 eV
x: 4.8352 (no unit)
sinh(x): 62.929 (no unit)
velocity ratio, formula: 13.015 (no unit)
velocity ratio, master equation: 13.015 (no unit)
zero-field barrier (rough): 0.800 eV
forward barrier: 0.675 eV
backward barrier: 0.925 eV
attempt frequency: 1.238e+13 Hz
zero-field rate, one direction: 0.4501 1/s
forward rate: 56.652 1/s
backward rate: 3.576e-03 1/s
diffusion coefficient: 1.125e-15 cm2/s
linear mobility: 4.353e-14 cm2/Vs
linear drift velocity: 2.176 nm/s
hopping drift velocity: 28.324 nm/s
hopping drift velocity: 2.832e-06 cm/s
film thickness: 10.0 nm
transit time, linear: 4.595 s
transit time, hopping: 0.353 s
x at 10% excess over linear: 0.7634 (no unit)
field at 10% excess: 0.789 MV/cm
cosine tilt f: 0.0995 (no unit)
cosine forward barrier: 0.67896 eV
extra barrier from moving top: 0.00396 eV
ratio, cosine formula: 11.138 (no unit)
ratio, cosine flux integral: 11.135 (no unit)
ratio, cosine overdamped: 11.105 (no unit)
off-centre top fraction: 0.40 (no unit)
ratio, off-centre top: 4.948 (no unit)
ratio, all hop directions: 6.406 (no unit)
hot temperature: 398.15 K
x when hot: 3.6433 (no unit)
ratio when hot: 5.241 (no unit)
u = hbar omega/kT, proton: 1.9805 (no unit)
u = hbar omega/kT, deuteron: 1.4007 (no unit)
quantum rate factor, proton: 1.3875 (no unit)
quantum rate factor, deuteron: 1.1777 (no unit)
quantum change of ratio: -0.163 %
tunnelling crossover: 94.6 K
D/H speed, classical: 0.7073 (no unit)
D/H speed, quantum: 0.6008 (no unit)
relative permittivity (rough): 3.90 (no unit)
Lorentz local-field factor: 1.967 (no unit)
applied field for this local field: 2.542 MV/cm
breakdown field (rough): 10.0 MV/cm
proton sheet density: 1.0e+12 1/cm2
field step across sheet: 0.464 MV/cm
ratio with sheet step added: 26.600 (no unit)
```
